# Indium segregation with a fixed passed fraction: onset, tail and site limit: verification in Python

```python
# Result under test: indium segregation with a fixed passed fraction R.
#   x_n = x0 (1 - R^n)              for layers n = 1..N (indium supplied)
#   x_n = x0 (1 - R^N) R^(n-N)      for layers n > N (indium shut off)
# x0: arriving indium fraction, N: number of layers supplied with indium,
# x_n: final indium fraction of buried layer n,
# t_n: indium fraction of layer n while it is the surface layer.
# R is assumed not to depend on composition. Real exchange may break this
# well below a full surface. Within the model the formulas hold while
# t_n <= 1, because a layer has one monolayer (ML) of sites.
from fractions import Fraction
import math
import numpy as np


def buried_formula(n, x0, R, N):
    if n <= N:
        return x0 * (1 - R**n)
    return x0 * (1 - R**N) * R**(n - N)


def surface_formula(n, x0, R, N):
    return buried_formula(n, x0, R, N) / (1 - R)


def grow_exact(arriving, R):
    """Exchange indium and gallium between the top two layers.
    The exchange is limited by the gallium present in the new layer.
    The last layer is never covered and is left out of the buried list."""
    indium, surface = [], []
    for fraction in arriving:
        gallium_on_top = 1 - fraction
        moved = 0
        if indium:
            moved = min(R * indium[-1], gallium_on_top)
            indium[-1] -= moved
        indium.append(fraction + moved)
        surface.append(fraction + moved)
    return indium[:-1], surface[:-1]


def grow_atoms(x0, R, N, layers, sites, rng):
    """Random exchange of single atoms; 0 marks gallium, a positive
    number marks indium and gives the layer with which it arrived."""
    crystal, surface = [], []
    for n in range(1, layers + 1):
        top = np.zeros(sites, dtype=np.int16)
        if n <= N:
            chosen = rng.choice(sites, round(x0 * sites), replace=False)
            top[chosen] = n
        if crystal:
            below = crystal[-1]
            indium_sites = np.flatnonzero(below)
            leaving = indium_sites[rng.random(indium_sites.size) < R]
            gallium_sites = np.flatnonzero(top == 0)
            targets = rng.choice(gallium_sites, leaving.size, replace=False)
            top[targets] = below[leaving]
            below[leaving] = 0
        surface.append(np.count_nonzero(top) / sites)
        crystal.append(top)
    return crystal[:-1], surface[:-1]


x0, R, N = Fraction(15, 100), Fraction(4, 5), 10
x0f, Rf = float(x0), float(R)
last = 80

# Exact bookkeeping against the closed forms
exact, exact_surface = grow_exact([x0] * N + [Fraction(0)] * (last - N + 1), R)
for n in range(1, last + 1):
    assert exact[n - 1] == buried_formula(n, x0, R, N)
    assert exact_surface[n - 1] == surface_formula(n, x0, R, N)
assert max(exact) == exact[N - 1]

# Atom-by-atom simulation against the closed forms
sites = 200000
rng = np.random.default_rng(12345)
crystal, atom_surface = grow_atoms(x0f, Rf, N, last + 1, sites, rng)
atom_profile = [np.count_nonzero(layer) / sites for layer in crystal]
# Sampling scatter per layer is below about 0.0015, hence 0.006
for n in range(1, last + 1):
    assert abs(atom_profile[n - 1] - buried_formula(n, x0f, Rf, N)) < 0.006
    assert abs(atom_surface[n - 1] - surface_formula(n, x0f, Rf, N)) < 0.01

# Upward shift of labelled atoms: mean, variance and distribution
shifts = np.concatenate([n - layer[layer > 0].astype(int)
                         for n, layer in enumerate(crystal, start=1)])
mean_shift = Rf / (1 - Rf)
variance_shift = Rf / (1 - Rf)**2
assert abs(shifts.mean() - mean_shift) < 0.05
assert abs(shifts.var() - variance_shift) < 0.6
for j in range(12):
    assert abs(np.mean(shifts == j) - (1 - Rf) * Rf**j) < 0.005

# Indium balance and centroid from explicit sums over the exact profile
tail = x0 * R * (1 - R**N) / (1 - R)
total = N * x0
missing = sum(x0 - x for x in exact[:N])
assert missing == tail
assert abs(float(sum(exact[N:]) - tail)) < 1e-6  # tail cut at layer 80
centroid = (N + 1) / 2 + mean_shift
summed_centroid = float(sum(n * x for n, x in enumerate(exact, 1)) / sum(exact))
assert abs(summed_centroid - centroid) < 1e-4  # tail cut at layer 80

# Decay length from the slope of the simulated atomic tail
decay_length = -1 / math.log(Rf)
tail_layers = np.arange(N + 1, N + 16)
slope = np.polyfit(tail_layers, np.log(atom_profile[N:N + 15]), 1)[0]
fitted_length = -1 / slope
assert abs(fitted_length - decay_length) < 0.15

# Layers needed to come within 10 percent of nominal, long deposition
long_profile, _ = grow_exact([x0] * 41, R)
counted = next(n for n, x in enumerate(long_profile, 1)
               if x >= Fraction(9, 10) * x0)
needed = math.log(0.1) / math.log(Rf)
assert counted == math.ceil(needed)

# Enriched first layer removes the onset but not the tail
first = x0 / (1 - R)
flat, _ = grow_exact([first] + [x0] * (N - 1) + [Fraction(0)] * 21, R)
assert all(x == x0 for x in flat[:N])
assert all(flat[n - 1] == x0 * R**(n - N) for n in range(N + 1, N + 21))

# Site limit: richer supply, where the fixed fraction cannot be kept
rich = Fraction(3, 10)
capped, capped_surface = grow_exact([rich] * N + [Fraction(0)] * 21, R)
overfull = next(n for n in range(1, N + 1)
                if surface_formula(n, rich, R, N) > 1)
departs = next(n for n in range(1, N + 1)
               if capped[n - 1] != buried_formula(n, rich, R, N))
assert departs == overfull - 1
assert max(capped_surface) == 1
short = overfull - 1
allowed, _ = grow_exact([rich] * short + [Fraction(0)] * 21, R)
assert all(x == buried_formula(n, rich, R, short)
           for n, x in enumerate(allowed, 1))

print(f"arriving indium fraction x0 = {x0f:.2f}")
print(f"passed fraction R = {Rf:.2f}")
print(f"layers supplied with indium N = {N}")
print(f"sites per layer in atom simulation = {sites}")
print("layer | x_n formula | x_n atoms | surface t_n (ML)")
for n in (1, 2, 3, 4, 5, 8, 10, 11, 12, 15, 20, 30):
    print(f"{n:3d} | {buried_formula(n, x0f, Rf, N):.5f} | "
          f"{atom_profile[n - 1]:.5f} | {surface_formula(n, x0f, Rf, N):.5f}")
print(f"surface limit x0/(1-R) = {float(first):.4f} ML")
print(f"peak / nominal = {float(exact[N - 1] / x0):.4f}")
print(f"decay length = {decay_length:.3f} layers")
print(f"decay length fitted to atoms = {fitted_length:.3f} layers")
print(f"total indium = {float(total):.4f} ML")
print(f"indium in tail = {float(tail):.4f} ML")
print(f"indium in first N layers = {float(total - tail):.4f} ML")
print(f"tail share of total = {100 * float(tail / total):.2f} %")
print(f"mean upward shift, formula = {mean_shift:.3f} layers")
print(f"mean upward shift, atoms = {shifts.mean():.3f} layers")
print(f"shift variance, formula = {variance_shift:.2f} layers^2")
print(f"shift variance, atoms = {shifts.var():.2f} layers^2")
print(f"centroid without segregation = {(N + 1) / 2:.2f} (layer number)")
print(f"centroid with segregation = {centroid:.2f} (layer number)")
print(f"ln(0.1)/ln(R) = {needed:.3f} layers")
print(f"first layer at 90 % of nominal, long deposition = {counted}")
print(f"enriched first layer, arriving fraction = {float(first):.4f}")
print(f"enriched start: x_1 = {float(flat[0]):.4f}, "
      f"x_N = {float(flat[N - 1]):.4f}, x_(N+1) = {float(flat[N]):.4f}")
print(f"site-limit case: x0 = {float(rich):.2f}, R = {Rf:.2f}, N = {N}")
print(f"formula surface first exceeds 1 ML at layer {overfull}")
print(f"buried profile first departs at layer {departs}")
print("layer | fixed-R x_n | capped x_n | fixed-R t_n | capped t_n (ML)")
for n in range(3, 7):
    print(f"{n:3d} | {float(buried_formula(n, rich, R, N)):.5f} | "
          f"{float(capped[n - 1]):.5f} | "
          f"{float(surface_formula(n, rich, R, N)):.5f} | "
          f"{float(capped_surface[n - 1]):.5f}")
print("checks complete")
```

It prints:

```
arriving indium fraction x0 = 0.15
passed fraction R = 0.80
layers supplied with indium N = 10
sites per layer in atom simulation = 200000
layer | x_n formula | x_n atoms | surface t_n (ML)
  1 | 0.03000 | 0.03042 | 0.15000
  2 | 0.05400 | 0.05386 | 0.27000
  3 | 0.07320 | 0.07300 | 0.36600
  4 | 0.08856 | 0.08786 | 0.44280
  5 | 0.10085 | 0.10085 | 0.50424
  8 | 0.12483 | 0.12557 | 0.62417
 10 | 0.13389 | 0.13309 | 0.66947
 11 | 0.10712 | 0.10665 | 0.53558
 12 | 0.08569 | 0.08641 | 0.42846
 15 | 0.04387 | 0.04364 | 0.21937
 20 | 0.01438 | 0.01472 | 0.07188
 30 | 0.00154 | 0.00165 | 0.00772
surface limit x0/(1-R) = 0.7500 ML
peak / nominal = 0.8926
decay length = 4.481 layers
decay length fitted to atoms = 4.447 layers
total indium = 1.5000 ML
indium in tail = 0.5356 ML
indium in first N layers = 0.9644 ML
tail share of total = 35.71 %
mean upward shift, formula = 4.000 layers
mean upward shift, atoms = 3.997 layers
shift variance, formula = 20.00 layers^2
shift variance, atoms = 19.98 layers^2
centroid without segregation = 5.50 (layer number)
centroid with segregation = 9.50 (layer number)
ln(0.1)/ln(R) = 10.319 layers
first layer at 90 % of nominal, long deposition = 11
enriched first layer, arriving fraction = 0.7500
enriched start: x_1 = 0.1500, x_N = 0.1500, x_(N+1) = 0.1200
site-limit case: x0 = 0.30, R = 0.80, N = 10
formula surface first exceeds 1 ML at layer 5
buried profile first departs at layer 4
layer | fixed-R x_n | capped x_n | fixed-R t_n | capped t_n (ML)
  3 | 0.14640 | 0.14640 | 0.73200 | 0.73200
  4 | 0.17712 | 0.18560 | 0.88560 | 0.88560
  5 | 0.20170 | 0.30000 | 1.00848 | 1.00000
  6 | 0.22136 | 0.30000 | 1.10678 | 1.00000
checks complete
```
